Treating the Coulomb singularity in quantum-well gain calculations

**The omitted point in a simple integral**

Take the integral of −ln|x| from −L to L on the points x_j = jh, with L = nh. The value at x = 0 is infinite, so suppose the point j = 0 is left out. The trapezoidal sum, with half weight at the two ends, is

T = −2h [Σ_{j=1}^{n} ln(jh) − ½ ln(nh)]
= −2h [n ln h + ln n! − ½ ln n − ½ ln h].

Stirling's formula, ln n! = n ln n − n + ½ ln(2πn) + O(1/n), turns this into

T = −2L(ln L − 1) − h ln(2π/h) + O(h²/L).

The first term is the true integral. Leaving out one point therefore loses h ln(2π/h), which shrinks somewhat more slowly than the spacing itself. The loss is known, however, and can be put back as a finite value ln(2π/h) at the empty point.

A program that computes optical gain in a quantum well with the bare Coulomb interaction meets this integral at every radial momentum. It may offer a choice between omitting the singular diagonal and subtracting the singularity, together with a number n of radial points. What follows derives what these settings do.

**The equation being solved**

Consider one electron and one hole subband, both parabolic, in a well of negligible thickness. The populations f_e(k) and f_h(k) are held fixed; here they are free-particle Fermi functions at given density and temperature. In the Hartree-Fock approximation the 2×2 density matrix ρ at momentum k has ρ_cc = f_e, ρ_vv = 1 − f_h and ρ_cv = p. The mean-field Hamiltonian H has

H_cc − H_vv = E_g + Ak² − S_k, H_cv = −(dE + Σ V p),

with A = ħ²/2μ, μ the reduced mass, d a constant real dipole and E the weak field. Exchange with the carriers lowers the pair energy by S_k = Σ V (f_e + f_h); exchange with the full valence band is contained in E_g. Direct terms vanish in a uniform neutral well, and interband electron-hole exchange is neglected. From iħ dρ/dt = [H, ρ],

iħ dp/dt = (H_cc − H_vv)p + H_cv(ρ_vv − ρ_cc).

Let the field vary as exp(−iωt), so that iħ d/dt becomes ħω, and add a dephasing term −iγp. With f = f_e + f_h and X = p/(dE),

[E_g + Ak² − S_k − ħω − iγ] X_k = (1 − f_k)[1 + c ∫₀^∞ k'dk' W(k,k') X_k'].

The constant c follows from V(q) = e²/(2ε₀ε_b q) per unit area:

∫ d²k'/(2π)² V X = [e²/(8π²ε₀ε_b)] 2π ∫ k'dk' W X, so c = e²/(4πε₀ε_b).

W is the mean of 1/|k − k'| over the angle θ between the momenta. The exchange energy contains the same kernel, S_k = c∫k'dk' W f. Without the Coulomb terms, momenta with f > 1 contribute gain and those with f < 1 absorption. With them, each momentum is also driven by the others, and the sign of Im X_k need not follow that of 1 − f_k. The region f > 1 is called the gain region below.

The steady solution describes the response only if the field-free equation does not grow. In the example below, the largest growth rate without dephasing is zero to the printed 0.001 meV, well below γ.

**Where the logarithm comes from**

Put θ = π − 2φ. Then cos θ = −1 + 2 sin²φ, and

|k − k'|² = (k + k')² − 4kk' sin²φ.

The average over θ becomes (2/π) times the integral over φ from 0 to π/2:

W = (2/π) K(m)/(k + k'), m = 4kk'/(k + k')²,

where K is the complete elliptic integral of parameter m. Let m' = 1 − m = (k − k')²/(k + k')². For small m', measure the angle ψ from φ = π/2 and split K at a small angle η ≫ √m'. The inner part is ∫₀^η dψ/√(ψ² + m') ≈ ln(2η/√m'). The outer part is ∫_η^{π/2} dψ/sin ψ ≈ ln(2/η). Their sum is ln(4/√m'), and hence near k' = k

k'W ≈ (1/π) ln(8k/|k − k'|).

**What omission does to the spectrum**

Use the grid variable u between 0 and 1, with k = k_s u/(1 − u) and n midpoints of spacing h = 1/n. The local momentum spacing is

Δk = h dk/du = h (k_s + k)²/k_s,

because 1 − u = k_s/(k_s + k). Write J = dk/du and x = u' − u. The singular part of the integrand for a smooth function F is

(J/π) F(k) [ln(8k/J) − ln|x|].

When the diagonal point is omitted, the constant loses h ln(8k/J), and the opening calculation gives h ln(2π/h) for the logarithm. The total loss is

(Δk/π) ln(16πk/Δk) F(k).

For 200 points this agrees with the diagonal produced by the subtraction below to 5 parts in 10⁴ over the middle 60 % of the grid. It does not hold at the first few and last few points, where k is not large compared with Δk.

Define δ_k = c(Δk/π) ln(16πk/Δk). Omission makes S_k too small by δ_k f_k, which raises the pair energy by that amount. It also removes (1 − f_k)δ_k X_k from the right-hand side. Moved to the left, this is a further rise of (1 − f_k)δ_k. The two add to

δ_k f_k + δ_k(1 − f_k) = δ_k.

The omitted-diagonal calculation thus solves the right equation with every pair energy too high by δ_k, whatever the populations. For n = 80 in the example, this was tested by adding the analytic δ_k to the subtracted calculation. The result reproduces the omitted-diagonal spectrum with a mismatch of 0.04 % of the change that omission causes.

Repairing only one of the two integrals leaves an error of the same order in δ_k, now dependent on the populations. If only the field term is repaired, the remaining rise is f_kδ_k, which exceeds δ_k in the gain region. If only the exchange energy is repaired, the pair energy is too low by (f_k − 1)δ_k in the gain region and too high by (1 − f_k)δ_k outside it, never more than δ_k in size. At n = 80 in the example, the gain peak moves up by 3 meV with neither repair, up by 5 meV with the field term alone repaired and down by 2 meV with the exchange alone repaired.

**The subtraction**

Choose a weight g(k,k') that equals 1 at k' = k, and write without approximation

∫k'dk' W X_k' = ∫k'dk' W [X_k' − g X_k] + X_k ∫k'dk' W g.

The bracket vanishes at k' = k at least linearly, which overcomes the logarithm. The diagonal point of the first integral is then truly zero and may be left out. Since k'W tends to 1 at large k', g must fall faster than 1/k'. The choice

g = 2k²/(k² + k'²)

gives a last integral in closed form. Return to two dimensions and measure the vector k' from k, k' = k + s. The area element s ds dθ cancels the Coulomb factor 1/s:

∫k'dk' W g = (1/2π) ∫₀^∞ds ∫₀^{2π}dθ 2k²/(s² + 2k² + 2ks cos θ).

The angular integral is 2π/√(a² − b²), with a = s² + 2k² and b = 2ks. Here a² − b² = s⁴ + 4k⁴, since the terms in s²k² cancel. With s = √2 k t,

∫k'dk' W g = 2k² ∫₀^∞ ds/√(s⁴ + 4k⁴) = √2 k ∫₀^∞ dt/√(1 + t⁴).

Finally let t = tan(φ/2). Then dt = dφ/[2cos²(φ/2)] and 1 + t⁴ = (1 − ½sin²φ)/cos⁴(φ/2). The t integral becomes ½∫₀^π dφ/√(1 − ½sin²φ) = K(1/2), so

∫k'dk' W g = λk, λ = √2 K(1/2) = 2.622058.

Direct quadrature gives the same seven figures. On the grid the method amounts to a matrix

M_ij = k_jΔk_j W_ij for j ≠ i,
M_ii = λk_i − Σ_{j≠i} M_ij g_ij,

used for both the field term and S_k. The off-diagonal elements are those of the omitted-diagonal method, so the cost is practically the same.

The constant λ belongs to an infinite momentum range. If a grid stops at k_max ≫ k, the sum lacks the tail ∫ 2k²dk'/k'² = 2k²/k_max, and the diagonal becomes too attractive by 2ck²/k_max. For c = 110.77 meV nm, k = 0.259 nm⁻¹ and k_max = 2 nm⁻¹ this is 7.4 meV. Such a grid needs the tail removed from λk. That repairs the diagonal but not the missing range itself. Since X ≈ 1/(Ak²) at large k, the field term still lacks about c/(Ak_max), here 5 %, and the final gain integral lacks a similar share, so the gain comes out roughly 10 % too low. The map to infinite k avoids both errors.

**What error remains**

Near the diagonal, the leading remaining singular term has the form x ln|x|. It is odd about the grid point, so its integral over a symmetric interval and its sum over symmetric points both vanish. The next term, x² ln|x|, contributes at order h³, apart from possible logarithms.

The ends of the range matter more. A midpoint cell misses h³F''/24, and summing the cells gives

(h²/24)[F'(1) − F'(0)].

At large k, X behaves as 1/(Ak²), and its Coulomb correction contains (1/k)∫dk'/k', that is (ln k)/k. The slope at u = 1 can therefore be logarithmic, so the order is second up to logarithms.

The empty well offers a case with a known answer. Measure length in a₀ = 2A/c and energy in Ry = c²/(4A). The radial equation for the pair is −ψ'' − ψ'/r − (2/r)ψ = εψ. Inserting ψ = exp(−2r) gives −4 + 2/r − 2/r = −4, so the ground state lies at −4 Ry. With k_s = 1/a₀ the energy errors are:

n = 100: omitted 0.340 Ry, subtracted −1.6×10⁻⁴ Ry
n = 200: omitted 0.191 Ry, subtracted −3.6×10⁻⁵ Ry
n = 400: omitted 0.105 Ry, subtracted −8.7×10⁻⁶ Ry

Each doubling reduces the subtracted error by slightly more than 4 and the omitted one by about 1.8. The positive sign of the latter is the rise δ_k.

A second demand comes from the resonance, and no treatment of the Coulomb kernel removes it. In the variable u the imaginary part of 1/(pair energy − ħω − iγ) is close to a Lorentzian of half-width

δu = γ/[(dE_pair/dk)(dk/du)].

By Poisson's summation formula, the error of an equally spaced sum is the Fourier transform of the integrand at multiples of 2πn. For a Lorentzian this transform falls as exp(−2πn δu), which sets the relative size of the error.

**Choosing k_s and n**

The spacing at a given k is proportional to (k_s + k)²/k_s = k_s + 2k + k²/k_s. Its derivative with respect to k_s vanishes at k_s = k, where Δk = 4k/n. The scale of the map should therefore lie near the momentum of the transitions of interest.

With that choice, and with dE_pair/dk ≈ 2Ak, the half-width is δu = γ/(8Ak²). Requiring exp(−2πn δu) < τ gives

n > (4/π)(Ak²/γ) ln(1/τ).

This estimate neglects the slope of the exchange energy, which narrows the resonance in u and calls for somewhat more points. For Ak² = 77 meV, γ = 10 meV and τ = 10⁻³ it gives n ≈ 68. In the example below, 68 points leave an error of 0.3 % of the peak gain up to 10 meV above E_g and 1.5 % up to 40 meV above it, so the estimate is a starting value and not a guarantee of τ.

If the diagonal is omitted, the same choice of k_s gives

δ_k = (4ck/πn) ln(4πn).

For k = 0.259 nm⁻¹ the prefactor is 4 × 110.77 × 0.259/π = 36.5 meV. Bringing δ_k down to 0.1 meV would take about 4000 points.

**From polarisation to gain**

Two spin states contribute to the polarisation of a layer of thickness L:

χ = (2d²/ε₀L) ∫k dk X/(2π) = (d²/πε₀L) ∫k dk X.

In a background of refractive index n_b the wave number is (ω/c₀)√(n_b² + χ) ≈ (ω/c₀)(n_b + χ/2n_b), with c₀ the speed of light. Intensity changes at twice the rate of amplitude, so the material gain is

G = −(ω/n_b c₀) Im χ.

Only the imaginary part is used: the real part of ∫k dk X diverges logarithmically in this two-band model.

The prefactor can be tested without Coulomb interaction. In an empty well with narrow broadening, ∫k dk Im X = π/(2A) above the gap, which gives an absorption ωd²μ/(ħ²n_b c₀ε₀L), the golden-rule value. For the well below, at 200 meV above the gap, this is 8507 cm⁻¹. The grid sum with γ = 2 meV gives 8480 cm⁻¹. The difference is the part of the Lorentzian cut off by the band edge, a fraction γ/(200π meV) = 0.3 %.

**A laser well near 1.5 µm**

The parameters are rough round values in the regime of an InGaAs-type well for a laser bonded to silicon: L = 7 nm, masses 0.05 and 0.10 m₀, ε_b = 13, n_b = 3.4, E_g = 0.83 eV, d/e = 0.7 nm, γ = 10 meV, 300 K and 2×10¹² carriers per cm² of each kind. They give A = 1143 meV nm² and c = 110.77 meV nm. The map uses k_s = 0.25 nm⁻¹.

The reference is a separate solution in 400 Legendre polynomials, with every integral split at k' = k and no subtraction. Going from 320 to 400 polynomials changes it by 7×10⁻⁹ of its largest gain. The errors below are the largest at eight photon energies from 60 meV below to 10 meV above E_g, relative to the largest reference gain among them:

n = 40: omitted 7.3 %, subtracted 2.1 %
n = 80: omitted 3.6 %, subtracted 0.031 %
n = 160: omitted 2.0 %, subtracted 0.0007 %
n = 320: omitted 1.1 %, subtracted 0.0002 %

At these eight energies, subtraction with 80 points is about 35 times more accurate than omission with 320. The resonance error oscillates with photon energy and grows with it, so a sparse sample below the peak flatters it. On a dense energy mesh the subtracted error at n = 80 is 0.09 % up to 10 meV above E_g, about 0.2 % at the peak and 0.7 % up to 40 meV above E_g, against 1.1 % for omission with 320 points; at n = 160 it is 0.003 % over the widest of these ranges. At n = 40 it reduces the error only by a factor of 3.4, because the resonance is poorly resolved. Doubling γ at n = 40 lowers the subtracted error from 2.1 % to 0.07 %, as the resonance argument requires. Between 160 and 320 points the error at the eight energies falls by a factor of 4, consistent with the endpoint term; at higher energies it falls much faster than this, as expected while the resonance term still dominates at n = 160.

The shift can be followed by hand. At n = 80 the gain peak lies at k = 0.259 nm⁻¹, where

Δk = (0.25 + 0.259)²/(0.25 × 80) = 0.01295 nm⁻¹,
δ_k = 110.77 × 0.01295/π × ln(16π × 0.259/0.01295) = 3.16 meV.

The computed peak lies 3.00 meV above the subtracted one on the same grid. The closeness is partly accidental. Added to a converged calculation, the same δ_k, which varies with k, moves the peak by 2.65 meV. At n = 80 the resonance ripple also displaces the flat maximum: the subtracted peak lies 0.6 meV below its converged position. The hand value gives the size of the shift to about 20 %.

The converged peak is 6600 cm⁻¹ at 0.848 eV, or 1463 nm. Free carriers with the same populations give 4220 cm⁻¹, so the bare interaction raises the peak by a factor of 1.56. Exchange lowers the band edge by 72 meV, yet the peak lies 18 meV above the original gap.

**When the interaction is not bare**

A finite well thickness multiplies V(q) by a form factor F(q) with F(0) = 1. The difference (F − 1)/q is bounded, so the subtraction stays as it is and the difference is added by ordinary angular quadrature.

Static screening is another matter. It replaces F/q by F/(q + κF), where κ(q) measures the carrier response. This is finite at q = 0, and the bare counterterm λk must not be used with it. The kernel still varies over a width κ, so Δk should not exceed κ, and the angular quadrature must resolve the same width. In the example κ(0) = 0.387 nm⁻¹, some thirty times Δk at the peak for n = 80. At fixed temperature κ tends to zero as the density falls, and the singular case returns.

These effects are not small. The peaks below use the same populations and γ. Screening is taken in the static random-phase approximation and includes the accompanying rigid "Coulomb-hole" shift of the gap; the thickness is that of a well with infinite barriers.

Bare interaction: 6600 cm⁻¹ at +18 meV from E_g
Finite thickness: 4650 cm⁻¹ at +17 meV
Screening: 5590 cm⁻¹ at −26 meV
Both: 4490 cm⁻¹ at 0 meV

Thickness and screening together thus lower the bare peak by about a third. A converged bare spectrum is an accurate solution of an incomplete model.

**Beside a real device**

The density is of the order at which such lasers operate. Material gains of a few thousand cm⁻¹ are the rough size to expect, and 6600 cm⁻¹ is high. The assumption that fails most clearly is the unscreened interaction in a well of no thickness, with the effect just given. A single hole subband is also doubtful: with a rough growth-direction mass of 0.4 m₀ and infinite barriers, the second lies 58 meV higher. At the same hole chemical potential, and with the same in-plane mass of 0.10 m₀, it would hold a further 25 % of the stated density; a heavier in-plane mass raises this share in proportion. The electron chemical potential is 11 % of the gap, so a parabolic electron band is only approximate. This ratio does not give the resulting error in the gain, which also depends on the Coulomb enhancement and is not computed here. Halving γ raises the converged bare peak to 7310 cm⁻¹ (the 160-point grid, which no longer fully resolves the narrower resonance, gives 7318 cm⁻¹), a change of 11 %, so the dephasing matters far more than the remaining grid error.

**Guidance**

- With a bare interaction, subtract the singularity, and use the same matrix for exchange and field.
- Place k_s near the momentum of the gain peak, and start with n from the resonance estimate for the smallest γ and the highest transition energy wanted. This n is somewhat low, so double it at least once.
- If the spectrum moves to lower energy roughly as 1/n when points are added, suspect an omitted diagonal; δ_k gives the expected size.
- With static screening, use the finite kernel directly and compare Δk with κ.
- For a device prediction, include screening and well thickness before seeking grid errors below one per cent.

The complete figures are in the numerical output that follows.

Numbers as computed

```
counterterm/k: quadrature 2.622058, formula 2.622058
restored diagonal vs log law, max rel. deviation 4.6e-04
exciton energy error (Ry): n, omitted, subtracted
   100    0.34018   -1.582e-04
   200    0.19062   -3.639e-05
   400    0.10512   -8.663e-06
Elliott spectrum, max deviation/peak 1.1e-04
masses 0.05, 0.1 m0; eps_b 13.0; width 7.0 nm; index 3.4
gap 0.83 eV; gamma 10.0 meV; T 300.0 K; dipole/e 0.7 nm
density 2.0e+12 cm^-2; momentum scale 0.25 nm^-1
A 1143.0 meV nm^2; c 110.77 meV nm; Rydberg 2.684 meV
chemical potentials: electron 95.1 meV, hole 43.5 meV
empty free well absorption: grid 8480, golden rule 8507 cm^-1
reference change on refinement / peak: 7.0e-09
max gain error / peak (%): n, omitted, subtracted
    40     7.297    2.12047
    80     3.627    0.03138
   160     2.019    0.00073
   320     1.109    0.00018
subtracted n=40 error with gamma doubled: 0.0733 %
gain (cm^-1): photon-gap (meV), reference, omitted n=80, subtracted n=80
    -60    1947.9    1796.4    1948.0
    -50    3021.6    2829.2    3021.7
    -40    3971.7    3756.2    3971.8
    -30    4766.3    4536.5    4766.5
    -20    5418.3    5180.8    5418.4
    -10    5936.4    5699.4    5936.1
      0    6317.6    6088.7    6319.7
     10    6546.7    6347.2    6548.4
n=80: predicted rise reproduces the omission effect to 0.04 %
n=80 peak moved by omission: 3.00 meV; pair-energy rise 3.16 meV at k 0.259 nm^-1
largest undamped growth 0.000 meV (must stay below gamma)
exchange shift of band edge -71.6 meV
PEAK bare Hartree-Fock: 6603 cm^-1 at 17.6 meV from gap
  photon energy 0.8476 eV, wavelength 1463 nm
peak free carriers: 4222 cm^-1 at 29.6 meV from gap
peak with gamma halved: 7318 cm^-1 at 18.6 meV from gap
screening wavenumber at q=0: 0.387 nm^-1
peak with finite width: 4650 cm^-1 at 17.4 meV from gap
peak with screening: 5586 cm^-1 at -25.6 meV from gap
  Coulomb-hole shift included -56.2 meV
peak with screening and width: 4494 cm^-1 at 0.5 meV from gap
  Coulomb-hole shift included -28.5 meV
second hole subband (growth mass 0.4 m0): 58 meV up, holds 25 % of n
nonparabolicity scale, electron chem. pot./gap: 11 %
```
